**Three-level bounds on the static second hyperpolarizability**

The program examines the bounds \(-\gamma_0\le\gamma\le4\gamma_0\), with \(\gamma_0=e^4\hbar^4N^2/(m^2E_{10}^5)\), for \(N\) electrons with first excitation energy \(E_{10}\) and \(\gamma\) defined as the coefficient of \(F^3\) in the induced dipole. The lower bound holds for the complete spectrum; the upper bound is proved only within the three-level ansatz that retains the sum rules \((0,0)\), \((1,1)\), \((0,1)\) and \((0,2)\), and it depends on that choice of rules. The program asserts that the closed form for \(\gamma\) agrees with the fourth-order field dependence of the ground energy for 40 random three-level models, with a largest difference of \(1.5\times10^{-10}\) in \(\gamma/\gamma_0\). It also asserts the four retained sum rules, the algebra of the upper bound, and both bounds on a grid of model parameters. Further assertions cover four solved one-electron potentials, 1000 random potentials and two interacting electrons. The worked example gives \(\gamma\approx3.843\,\gamma_0\), and the sequences of models approach \(4\) and \(-1\). The random potentials span about \(-0.60\) to \(2.03\) in \(\gamma/\gamma_0\), which is consistent with the upper bound but does not prove it for a complete spectrum.

## Numerical verification

```python
# Result under test: for N electrons with first excitation energy E10 the static
# second hyperpolarizability gamma (p = ... + gamma F^3) in the three-level ansatz obeys
#     -gamma0 <= gamma <= 4 gamma0,   gamma0 = e^4 hbar^4 N^2 / (m^2 E10^5).
# The lower bound also holds for the complete spectrum.  The upper bound depends on
# the sum rules that the ansatz retains: (0,0), (1,1), (0,1) and (0,2).
# Atomic units: e = hbar = m = 1.  K = N/2 is the sum-rule constant.
# ratio = E10/E20, X = x01/xmax with xmax^2 = K/E10, s = X^2.
import numpy as np
import sympy as sp
from scipy import constants as const


def gamma_parts(energies, x):
    """Positive and negative part of gamma from the sum over states."""
    gaps = energies[1:] - energies[0]
    x_bar = x[1:, 1:] - x[0, 0] * np.eye(len(gaps))
    first = x[1:, 0] / gaps
    second = x_bar @ first
    positive = 4 * np.sum(second**2 / gaps)
    negative = -4 * np.sum(x[1:, 0]**2 / gaps) * np.sum(first**2)
    return positive, negative


def gamma_from_field(h0, x, points=32):
    """gamma from the F^4 coefficient of the ground energy on a complex circle."""
    energies, vectors = np.linalg.eigh(h0)
    mean_x = vectors[:, 0] @ x @ vectors[:, 0]
    x_centred = x - mean_x * np.eye(len(x))
    radius = 0.3 * (energies[1] - energies[0]) / np.linalg.norm(x_centred, 2)
    total = 0.0
    for angle in 2 * np.pi * np.arange(points) / points:
        values = np.linalg.eigvals(h0 + radius * np.exp(1j * angle) * x_centred)
        ground = values[np.argmin(abs(values - energies[0]))]
        total += (ground - energies[0]) * np.exp(-4j * angle)
    return -4 * (total / points).real / radius**4


def sum_rule(energies, x, n, m):
    weights = energies - 0.5 * (energies[n] + energies[m])
    return np.sum(weights * x[n] * x[:, m])


def three_level(n_el, e10, ratio, big_x):
    """Energies and position matrix fixed by the four retained sum rules."""
    s = big_x**2
    xmax = np.sqrt(n_el / (2 * e10))
    x01 = big_x
    x02 = np.sqrt(ratio * (1 - s))
    x12 = np.sqrt(ratio * (1 + s) / (1 - ratio))
    d10 = -(2 - ratio) * np.sqrt(1 - s**2) / (big_x * np.sqrt(1 - ratio))
    d20 = (1 - 2 * ratio) * big_x * np.sqrt((1 + s) / ((1 - s) * (1 - ratio)))
    x = xmax * np.array([[0, x01, x02], [x01, d10, x12], [x02, x12, d20]])
    return np.array([0.0, e10, e10 / ratio]), x


def closed_form(ratio, s):
    """gamma/gamma0 of the three-level ansatz."""
    a = (1 - ratio) * (2 + ratio)**2
    b = ratio**2 * (1 - ratio) * (1 + 2 * ratio)**2
    p = s + ratio**2 * (1 - s)
    q = s + ratio**3 * (1 - s)
    return a * (1 - s**2) + b * s * (1 + s) - p * q


def sine_grid(length, n):
    """Grid points and kinetic matrix for hard walls at 0 and length."""
    j = np.arange(1, n + 1)
    u = np.sqrt(2 / (n + 1)) * np.sin(np.pi * np.outer(j, j) / (n + 1))
    kinetic = (u * (0.5 * (np.pi * j / length)**2)) @ u.T
    return j * length / (n + 1), kinetic


def solve(h0, x_diagonal):
    energies, vectors = np.linalg.eigh(h0)
    return energies, vectors.T @ (x_diagonal[:, None] * vectors)


rng = np.random.default_rng(7)

# Two-level limit, from the field dependence of the energy
e_two, n_two = 0.3, 3
x_two = np.sqrt(n_two / (2 * e_two)) * np.array([[0.0, 1.0], [1.0, 0.0]])
two_level = gamma_from_field(np.diag([0.0, e_two]), x_two) * e_two**5 / n_two**2
assert abs(two_level + 1) < 1e-7

# Three-level matrix elements, sum rules and closed form against the field route
worst_closed = 0.0
for trial in range(40):
    n_el = int(rng.integers(1, 9))
    e10 = rng.uniform(0.05, 1.0)
    ratio, big_x = rng.uniform(0.05, 0.9), rng.uniform(0.2, 0.95)
    en, x = three_level(n_el, e10, ratio, big_x)
    k_rule = n_el / 2
    for n, m, target in ((0, 0, 1), (1, 1, 1), (0, 1, 0), (0, 2, 0), (2, 2, -2)):
        assert abs(sum_rule(en, x, n, m) / k_rule - target) < 1e-9
    scaled = gamma_from_field(np.diag(en), x) * e10**5 / n_el**2
    worst_closed = max(worst_closed, abs(scaled - closed_form(ratio, big_x**2)))
assert worst_closed < 1e-5  # rounding of eigenvalues divided by radius^4

# Algebra and inequalities of the upper bound
r = sp.symbols("r")
assert sp.expand((1 - r) * (2 + r)**2 - (4 - 3*r**2 - r**3)) == 0
assert sp.expand(2 - (1 - r) * (1 + 2*r)**2 - (1 + r) * (1 - 2*r)**2) == 0
rr, ss = np.meshgrid(np.linspace(0, 1, 401), np.linspace(0, 1, 401), indexing="ij")
surface = closed_form(rr, ss)
margin = (rr**3 + (1 - rr) * (2 + rr)**2 * ss**2 + 2 * rr**2 * (1 - ss)
          + rr**2 * (1 - ss**2) + ss**2 * (1 - rr**2))
assert np.all(margin >= -1e-12)
assert np.all(4 - surface >= margin - 1e-12)
assert np.all(surface >= -1 - 1e-12)
top = np.unravel_index(np.argmax(surface), surface.shape)
assert top == (0, 0) and abs(surface.max() - 4) < 1e-12

# Solved one-electron potentials: full sum rules, two routes to gamma
models = {}
for name, length, n, potential in (
        ("infinite well", 1.0, 80, lambda q: 0 * q),
        ("half oscillator", 9.0, 80, lambda q: 0.5 * q**2),
        ("linear ramp", 14.0, 80, lambda q: q),
        ("full oscillator", 16.0, 80, lambda q: 0.5 * (q - 8)**2)):
    grid, kinetic = sine_grid(length, n)
    h0 = kinetic + np.diag(potential(grid))
    en, x = solve(h0, grid)
    for a in range(3):
        for b in range(3):
            assert abs(sum_rule(en, x, a, b) - 0.5 * (a == b)) < 1e-3
    unit = 1 / (en[1] - en[0])**5
    fraction = sum(gamma_parts(en, x)) / unit
    assert abs(fraction - gamma_from_field(h0, np.diag(grid)) / unit) < 1e-4
    assert -1 <= fraction <= 4
    truncated = sum_rule(en[:3], x[:3, :3], 2, 2) / 0.5
    models[name] = (fraction, truncated, sum_rule(en, x, 2, 2) / 0.5)
assert abs(models["full oscillator"][0]) < 1e-6
assert abs(closed_form(0.5, 1.0)) < 1e-12

# Random potentials: both factors of the general lower bound, and both bounds
grid, kinetic = sine_grid(1.0, 48)
cosines = np.cos(np.pi * np.outer(np.arange(1, 7), grid))
random_fractions = []
for trial in range(1000):
    strength = 10**rng.uniform(0, 2.5)
    en, x = solve(kinetic + np.diag(strength * rng.normal(size=6) @ cosines), grid)
    gaps = en[1:] - en[0]
    strengths = x[0, 1:]**2
    assert np.sum(strengths / gaps) * gaps[0]**2 <= 0.5 * 1.001
    assert np.sum(strengths / gaps**2) * gaps[0]**3 <= 0.5 * 1.001
    random_fractions.append(sum(gamma_parts(en, x)) * gaps[0]**5)
random_fractions = np.array(random_fractions)
assert random_fractions.min() >= -1 and random_fractions.max() <= 4

# Two interacting electrons (singlet): the sum-rule constant is N/2 = 1
n_grid = 22
grid, kinetic = sine_grid(6.0, n_grid)
one = np.eye(n_grid)
h_one = kinetic + np.diag(0.3 * grid)
q1, q2 = np.repeat(grid, n_grid), np.tile(grid, n_grid)
h_pair = np.kron(h_one, one) + np.kron(one, h_one)
h_pair += np.diag(1 / np.sqrt((q1 - q2)**2 + 1))
swap = np.eye(n_grid**2)[np.arange(n_grid**2).reshape(n_grid, n_grid).T.ravel()]
h_pair += 500 * (np.eye(n_grid**2) - swap)  # lifts the triplets out of the way
en_pair, x_pair = solve(h_pair, q1 + q2)
pair_rule = sum_rule(en_pair, x_pair, 0, 0)
assert abs(pair_rule - 1) < 2e-3
assert abs(sum_rule(en_pair, x_pair, 1, 1) - 1) < 2e-3
assert abs(sum_rule(en_pair, x_pair, 0, 1)) < 2e-3
pair_gap = en_pair[1] - en_pair[0]
pair_fraction = sum(gamma_parts(en_pair, x_pair)) * pair_gap**5 / 4
assert -1 <= pair_fraction <= 4

# Worked example
n_el, e10, e20, big_x = 4, 0.1, 1.0, 0.4
ratio = e10 / e20
en, x = three_level(n_el, e10, ratio, big_x)
gamma0 = n_el**2 / e10**5
positive, negative = gamma_parts(en, x)
gamma = positive + negative
gamma_field = gamma_from_field(np.diag(en), x)
assert abs(gamma - gamma_field) < 1e-5 * gamma0
assert abs(gamma / gamma0 - closed_form(ratio, big_x**2)) < 1e-10
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
si_unit = const.e**4 * bohr**4 / hartree**3
si_direct = (const.e**4 * const.hbar**4 * n_el**2
             / (const.m_e**2 * (e10 * hartree)**5))
assert abs(si_direct / (gamma0 * si_unit) - 1) < 1e-7

print("WORKED EXAMPLE (atomic units unless stated)")
print(f"N = {n_el}, E10 = {e10} hartree, E20 = {e20} hartree")
print(f"E = E10/E20 = {ratio:.3f}, X = {big_x}")
print(f"K = {n_el / 2:.3f} hartree bohr^2")
print(f"xmax = {np.sqrt(n_el / (2 * e10)):.4f} bohr")
print(f"x01 = {x[0, 1]:.4f} bohr")
print(f"x02 = {x[0, 2]:.4f} bohr")
print(f"x12 = {x[1, 2]:.4f} bohr")
print(f"x11-x00 = {x[1, 1]:.4f} bohr")
print(f"x22-x00 = {x[2, 2]:.4f} bohr")
print(f"positive part of gamma = {positive:.5e} a.u.")
print(f"negative part of gamma = {negative:.5e} a.u.")
print(f"gamma, sum over states = {gamma:.5e} a.u.")
print(f"gamma, from field energies = {gamma_field:.5e} a.u.")
print(f"gamma/gamma0 = {gamma / gamma0:.5f}")
print(f"lower bound -gamma0 = {-gamma0:.4e} a.u.")
print(f"upper bound 4 gamma0 = {4 * gamma0:.4e} a.u.")
print(f"lower bound = {-si_direct:.4e} C^4 m^4 J^-3")
print(f"upper bound = {4 * si_direct:.4e} C^4 m^4 J^-3")
print(f"rule (1,2) sum / K = {sum_rule(en, x, 1, 2) / (n_el / 2):.4f} (should be 0)")
print(f"rule (2,2) sum / K = {sum_rule(en, x, 2, 2) / (n_el / 2):.4f} (should be 1)")

print("APPROACH TO THE LIMITS, gamma/gamma0 from the sum over states")
for small in (0.3, 0.1, 0.03, 0.01):
    en, x = three_level(1, 1.0, small, small)
    upper = sum(gamma_parts(en, x))
    product = x[0, 1] * x[1, 1] * 2  # in units of xmax^2 = 1/2
    en, x = three_level(1, 1.0, small, np.sqrt(1 - small**2))
    lower = sum(gamma_parts(en, x))
    print(f"d={small}: E=X=d {upper:.5f}; E=d, X^2=1-d^2 {lower:.5f};"
          f" x01(x11-x00)/xmax^2 at E=X=d {product:.4f}")
assert abs(upper - 4) < 1e-3 and abs(lower + 1) < 3e-3
assert abs(product + 2) < 1e-3
print(f"two-level gamma/gamma0 from field energies = {two_level:.6f}")

print("SOLVED POTENTIALS, N = 1: gamma/gamma0; rule (2,2)/K with 3 and all levels")
for name, (fraction, truncated, full) in models.items():
    print(f"{name}: {fraction:.5f}; {truncated:.4f}; {full:.4f}")
print(f"random potentials: number = {len(random_fractions)}")
print(f"smallest gamma/gamma0 = {random_fractions.min():.4f}")
print(f"largest gamma/gamma0 = {random_fractions.max():.4f}")
print("TWO INTERACTING ELECTRONS, box 6 bohr, ramp 0.3 hartree/bohr")
print(f"rule (0,0) sum = {pair_rule:.5f} hartree bohr^2")
print(f"singlet E10 = {pair_gap:.5f} hartree")
print(f"gamma/gamma0 = {pair_fraction:.5f}")
print(f"largest closed-form error in gamma/gamma0 = {worst_closed:.1e}")
print("done: every assertion held")
```

It prints:

```
WORKED EXAMPLE (atomic units unless stated)
N = 4, E10 = 0.1 hartree, E20 = 1.0 hartree
E = E10/E20 = 0.100, X = 0.4
K = 2.000 hartree bohr^2
xmax = 4.4721 bohr
x01 = 1.7889 bohr
x02 = 1.2961 bohr
x12 = 1.6055 bohr
x11-x00 = -22.1032 bohr
x22-x00 = 1.7727 bohr
positive part of gamma = 6.19168e+06 a.u.
negative part of gamma = -4.33367e+04 a.u.
gamma, sum over states = 6.14834e+06 a.u.
gamma, from field energies = 6.14834e+06 a.u.
gamma/gamma0 = 3.84271
lower bound -gamma0 = -1.6000e+06 a.u.
upper bound 4 gamma0 = 6.4000e+06 a.u.
lower bound = -9.9766e-59 C^4 m^4 J^-3
upper bound = 3.9906e-58 C^4 m^4 J^-3
rule (1,2) sum / K = 7.9875 (should be 0)
rule (2,2) sum / K = -2.0000 (should be 1)
APPROACH TO THE LIMITS, gamma/gamma0 from the sum over states
d=0.3: E=X=d 3.66913; E=d, X^2=1-d^2 0.07916; x01(x11-x00)/xmax^2 at E=X=d -2.0236
d=0.1: E=X=d 3.96852; E=d, X^2=1-d^2 -0.87569; x01(x11-x00)/xmax^2 at E=X=d -2.0027
d=0.03: E=X=d 3.99727; E=d, X^2=1-d^2 -0.98905; x01(x11-x00)/xmax^2 at E=X=d -2.0002
d=0.01: E=X=d 3.99970; E=d, X^2=1-d^2 -0.99879; x01(x11-x00)/xmax^2 at E=X=d -2.0000
two-level gamma/gamma0 from field energies = -1.000000
SOLVED POTENTIALS, N = 1: gamma/gamma0; rule (2,2)/K with 3 and all levels
infinite well: -0.50542; -1.8676; 0.9999
half oscillator: 0.62035; -1.6764; 0.9994
linear ramp: 1.10497; -1.4845; 0.9988
full oscillator: -0.00000; -2.0000; 1.0000
random potentials: number = 1000
smallest gamma/gamma0 = -0.5955
largest gamma/gamma0 = 2.0325
TWO INTERACTING ELECTRONS, box 6 bohr, ramp 0.3 hartree/bohr
rule (0,0) sum = 0.99879 hartree bohr^2
singlet E10 = 0.55639 hartree
gamma/gamma0 = 0.04290
largest closed-form error in gamma/gamma0 = 1.5e-10
done: every assertion held
```
